# Grid spacing for one-percent kinetic energy in Green-function transport: a program that tests the result

```python
# RESULT UNDER TEST
# An electron of mass m and kinetic energy E on a uniform grid of spacing a,
# with the three-point second derivative, has a kinetic energy that is too low
# by the relative amount (k a)^2/12 (leading order, fixed wavevector k).
# The error stays below eps for a < a_max = hbar*sqrt(6*eps/(m*E)).
# Symbols: k = sqrt(2 m E)/hbar, x = k a, t = hbar^2/(2 m a^2) is the hopping
# energy. Lengths are in nm and energies in eV.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

mass_ratio = 0.19
energy = 0.1
eps = 0.01
channel = 10.0
temperature = 300.0

# hbar^2/(2 m) in eV nm^2
hb2_2m = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
k = np.sqrt(energy / hb2_2m)
wavelength = 2 * np.pi / k
a_max = (const.hbar * np.sqrt(6 * eps / (mass_ratio * const.m_e
         * energy * const.e)) * 1e9)
x_max = k * a_max
t_max = hb2_2m / a_max**2


def lattice_error(x):
    """Relative kinetic-energy deficit of the grid at fixed wavevector."""
    return 1 - (np.sin(x / 2) / (x / 2))**2


# Stencil remainder on a function that is not a plane wave
X = sp.symbols('X', real=True)
gauss = sp.exp(-X**2)
f = sp.lambdify(X, gauss, 'numpy')
f2 = sp.lambdify(X, sp.diff(gauss, X, 2), 'numpy')
f4 = sp.lambdify(X, sp.diff(gauss, X, 4), 'numpy')
h, x0 = 0.01, 0.3
remainder = (f(x0 + h) - 2 * f(x0) + f(x0 - h)) / h**2 - f2(x0)
assert abs(remainder / (h**2 / 12 * f4(x0)) - 1) < 1e-3

# Stencil applied to a plane wave, expanded symbolically
s = sp.symbols('s', positive=True)
ratio = (2 - sp.exp(sp.I * s) - sp.exp(-sp.I * s)) / s**2
series = sp.series(ratio, s, 0, 6).removeO()
assert sp.expand(series - (1 - s**2 / 12 + s**4 / 360)) == 0


def box_error(mode, intervals):
    """Diagonalize a hard-wall box whose given mode has wavevector k."""
    a = mode * np.pi / k / intervals
    t = hb2_2m / a**2
    n = intervals - 1
    level = eigh_tridiagonal(np.full(n, 2 * t), np.full(n - 1, -t),
                             eigvals_only=True)[mode - 1]
    return a, 1 - level / energy


a_pass, err_pass = box_error(11, 100)
a_fail, err_fail = box_error(11, 99)
a_half, err_half = box_error(11, 200)
assert a_pass < a_max < a_fail
assert err_pass < eps < err_fail
# the neglected next term is x^4/360, about 4e-5 here
assert abs(err_pass - (k * a_pass)**2 / 12) < 6e-5
assert abs(err_pass / err_half - 4) < 0.03
for mode in (11, 29):
    a_box, err_box = box_error(mode, 100)
    assert abs(err_box - lattice_error(k * a_box)) < 1e-9
x_full = brentq(lambda x: lattice_error(x) - eps, 0.1, 1.0)
a_full = x_full / k
assert a_full > a_max


def transport(sites, barrier):
    """Retarded Green function of a chain between two semi-infinite leads."""
    t = t_max
    roots = np.roots([t**2, -(energy - 2 * t), 1.0])
    surface = roots[np.argmin(roots.imag)]
    sigma = t**2 * surface
    gamma = -2 * sigma.imag
    ham = (np.diag(np.full(sites, 2 * t + barrier))
           - t * np.eye(sites, k=1) - t * np.eye(sites, k=-1))
    inverse = (energy * np.eye(sites) - ham).astype(complex)
    inverse[0, 0] -= sigma
    inverse[-1, -1] -= sigma
    green = np.linalg.inv(inverse)
    return green, gamma, gamma**2 * abs(green[-1, 0])**2


green, gamma, trans_flat = transport(30, 0.0)
assert abs(trans_flat - 1) < 1e-9
theta = np.angle(green[11, 0] / green[10, 0])
k_shift = theta / x_max - 1
assert abs(k_shift - x_max**2 / 24) < 1e-4   # next term 3x^4/640
assert abs(2 * np.sin(theta / 2) - x_max) < 1e-9
v_shift = gamma / (2 * t_max * x_max) - 1    # gamma = hbar v / a
assert abs(v_shift + x_max**2 / 8) < 2e-4    # next term x^4/128
assert abs(v_shift - (np.sqrt(1 - x_max**2 / 4) - 1)) < 1e-9

# Barrier 0.1 eV above the electron energy: decay from two lengths
trans_20 = transport(20, 2 * energy)[2]
trans_30 = transport(30, 2 * energy)[2]
eta = -np.log(trans_30 / trans_20) / 20
kappa_shift = eta / x_max - 1
assert abs(kappa_shift + x_max**2 / 24) < 1e-4
assert abs(2 * np.sinh(eta / 2) - x_max) < 1e-5
phase_error = k * k_shift * channel
tunnel_excess = np.exp(-2 * k * kappa_shift * channel) - 1

# Practical grid with a whole number of intervals in the channel
intervals = int(np.ceil(channel / a_max))
a_grid = channel / intervals
assert a_grid < a_max and lattice_error(k * a_grid) < eps

# Effects outside the estimate, with rough silicon-like parameters
heavy_mass = 0.92
a_heavy = a_max * np.sqrt(mass_ratio / heavy_mass)
alpha = 0.5
e_nonpar = (-1 + np.sqrt(1 + 4 * alpha * energy)) / (2 * alpha)
nonpar_shift = e_nonpar / energy - 1
assert abs(nonpar_shift) > eps
drain_drop = 0.6
e_drain = energy + drain_drop
x_drain = x_max * np.sqrt(e_drain / energy)
a_drain = a_max * np.sqrt(energy / e_drain)
field = drain_drop / channel * 10            # 1 V/nm = 10 MV/cm
cell_drop = drain_drop / channel * a_max
lattice_constant = 0.54

# Share of the flux injected from a two-dimensional subband that has
# transport energy above 0.1 eV; q^2 is the sideways energy over kT
kT = const.k * temperature / const.e
cut = energy / kT
q = np.linspace(0, 8, 801)


def flux_share(fermi_over_kT):
    def part(lo, hi, points):
        e = np.linspace(lo, hi, points)
        occupied = expit(fermi_over_kT - e[:, None] - q[None, :]**2)
        return simpson(simpson(occupied, x=q, axis=1), x=e)
    low = part(0, cut, 401)
    high = part(cut, cut + 40, 2001)
    return high / (low + high)


share_dilute = flux_share(-20.0)
assert abs(share_dilute / np.exp(-cut) - 1) < 1e-3
fermi = 0.05
share_degenerate = flux_share(fermi / kT)
assert share_degenerate > share_dilute

print(f"effective mass ratio: {mass_ratio}")
print(f"kinetic energy: {energy} eV")
print(f"allowed relative error: {100*eps:.1f} %")
print(f"hbar^2/(2m): {hb2_2m:.5f} eV nm^2")
print(f"wavevector k: {k:.4f} 1/nm")
print(f"wavelength: {wavelength:.3f} nm")
print(f"limit of k*a: {x_max:.4f}")
print(f"LARGEST SPACING a_max: {a_max:.4f} nm")
print(f"same in angstrom: {10*a_max:.3f} angstrom")
print(f"intervals per wavelength: {wavelength/a_max:.2f}")
print(f"hopping energy t at a_max: {t_max:.4f} eV")
print(f"full grid error at a_max: {100*lattice_error(x_max):.4f} %")
print(f"spacing limit from full error: {a_full:.4f} nm")
print(f"box, 100 intervals: a = {a_pass:.4f} nm")
print(f"box, 100 intervals: error = {100*err_pass:.4f} %")
print(f"box, 99 intervals: a = {a_fail:.4f} nm")
print(f"box, 99 intervals: error = {100*err_fail:.4f} %")
print(f"box, 200 intervals: error = {100*err_half:.4f} %")
print(f"box error ratio 100/200: {err_pass/err_half:.3f}")
print("-- fixed energy, spacing a_max --")
print(f"wavevector shift: {100*k_shift:+.3f} %")
print(f"velocity shift: {100*v_shift:+.3f} %")
print(f"barrier decay shift: {100*kappa_shift:+.3f} %")
print(f"channel or barrier length: {channel:.1f} nm")
print(f"phase error over length: {phase_error:.4f} rad")
print(f"tunnelling factor excess: {100*tunnel_excess:.2f} %")
print("-- practical grid --")
print(f"intervals in channel: {intervals}")
print(f"grid spacing: {a_grid:.4f} nm")
print(f"leading error: {100*(k*a_grid)**2/12:.3f} %")
print("-- neglected effects, rough inputs --")
print(f"heavy mass ratio: {heavy_mass}")
print(f"spacing limit, heavy mass: {a_heavy:.3f} nm")
print(f"nonparabolicity: {alpha} 1/eV")
print(f"nonparabolic energy at same k: {e_nonpar:.4f} eV")
print(f"nonparabolic shift: {100*nonpar_shift:+.2f} %")
print(f"drain potential drop: {drain_drop} eV")
print(f"kinetic energy in drain: {e_drain:.2f} eV")
print(f"leading error in drain: {100*x_drain**2/12:.2f} %")
print(f"full error in drain: {100*lattice_error(x_drain):.2f} %")
print(f"spacing limit in drain, parabolic band: {a_drain:.3f} nm")
print(f"mean channel field: {field:.2f} MV/cm")
print(f"potential drop per cell: {cell_drop:.4f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"flux above 0.1 eV, dilute: {100*share_dilute:.2f} %")
print(f"Fermi level above subband: {fermi} eV")
print(f"flux above 0.1 eV, degenerate: {100*share_degenerate:.2f} %")
print(f"silicon lattice constant: {lattice_constant} nm (rough)")
print(f"a_max / lattice constant: {a_max/lattice_constant:.2f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
effective mass ratio: 0.19
kinetic energy: 0.1 eV
allowed relative error: 1.0 %
hbar^2/(2m): 0.20053 eV nm^2
wavevector k: 0.7062 1/nm
wavelength: 8.897 nm
limit of k*a: 0.3464
LARGEST SPACING a_max: 0.4905 nm
same in angstrom: 4.905 angstrom
intervals per wavelength: 18.14
hopping energy t at a_max: 0.8333 eV
full grid error at a_max: 0.9960 %
spacing limit from full error: 0.4915 nm
box, 100 intervals: a = 0.4894 nm
box, 100 intervals: error = 0.9912 %
box, 99 intervals: a = 0.4943 nm
box, 99 intervals: error = 1.0113 %
box, 200 intervals: error = 0.2485 %
box error ratio 100/200: 3.988
-- fixed energy, spacing a_max --
wavevector shift: +0.507 %
velocity shift: -1.511 %
barrier decay shift: -0.493 %
channel or barrier length: 10.0 nm
phase error over length: 0.0358 rad
tunnelling factor excess: 7.22 %
-- practical grid --
intervals in channel: 21
grid spacing: 0.4762 nm
leading error: 0.942 %
-- neglected effects, rough inputs --
heavy mass ratio: 0.92
spacing limit, heavy mass: 0.223 nm
nonparabolicity: 0.5 1/eV
nonparabolic energy at same k: 0.0954 eV
nonparabolic shift: -4.55 %
drain potential drop: 0.6 eV
kinetic energy in drain: 0.70 eV
leading error in drain: 7.00 %
full error in drain: 6.81 %
spacing limit in drain, parabolic band: 0.185 nm
mean channel field: 0.60 MV/cm
potential drop per cell: 0.0294 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
flux above 0.1 eV, dilute: 2.09 %
Fermi level above subband: 0.05 eV
flux above 0.1 eV, degenerate: 5.05 %
silicon lattice constant: 0.54 nm (rough)
a_max / lattice constant: 0.91
ALL CHECKS PASSED
```
